# Runaway Field of Electrons Cooled by Polar Optical Phonons

## 1. What dimensions fix

Conduction electrons of band mass \(m\) are driven by a uniform field and lose energy to one polar optical phonon branch of frequency \(\omega\). Atomic units are used, with \(k_B=1\), so the force on an electron has the magnitude \(F\) of the field. The lattice stays at temperature \(T_0\). Frequent collisions among the electrons keep them in a nondegenerate Maxwellian of temperature \(T\), drifting with speed \(u\).

Let \(P\) be the energy passed to the lattice per electron and unit time, and \(\nu\) the rate of momentum loss, so that the friction force is \(m\nu u\). Electron-electron collisions conserve total momentum and energy in a parabolic band, so they enter neither balance. A steady state needs

\[
F=m\nu u,\qquad Fu=P .
\]

Inserting \(u=F/(m\nu)\) in the second equation gives

\[
F^2=m\,\nu\,P. \tag{1}
\]

To lowest order in the electron-phonon coupling, \(\nu\) and \(P\) are both proportional to a dimensionless constant \(\alpha\), defined in section 2. The remaining scales are \(m,\omega,T,T_0\). With \(\hbar=1\), a rate has scale \(\omega\), a power \(\omega^2\), and a force \(\sqrt{m\omega}\,\omega\). Hence

\[
F(T)=\alpha\sqrt{m\omega^3}\;f\!\left(\frac{T}{\omega},\frac{T_0}{\omega}\right).
\]

If \(f\) has a maximum over \(T\), the largest sustainable field is \(\alpha\sqrt{m\omega^3}\) times a number set by \(T_0/\omega\). What remains is to find \(f\).

## 2. Simple case: one electron, cold lattice

**Coupling.** The interaction of charges at \(\mathbf r_j\) with the phonons is

\[
H'=\sum_{\mathbf q}\left(M_q\rho_{\mathbf q}a_{\mathbf q}+\text{h.c.}\right),\qquad \rho_{\mathbf q}=\sum_j e^{i\mathbf q\cdot\mathbf r_j}.
\]

Static charges displace each oscillator and lower its energy by \(|M_q\rho_{\mathbf q}|^2/\omega\). For two charges the cross term is \(-\sum_{\mathbf q}(2|M_q|^2/\omega)\cos\mathbf q\cdot\mathbf r_{12}\). This must be the lattice part of their screened repulsion, whose Fourier coefficient is \((4\pi/Vq^2)(1/\varepsilon_s-1/\varepsilon_\infty)\), with \(\varepsilon_s\) and \(\varepsilon_\infty\) the static and high-frequency dielectric constants and \(V\) the volume. Therefore

\[
|M_q|^2=\frac{2\pi\omega}{\kappa Vq^2},\qquad \frac1\kappa=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s},\qquad \alpha=\frac1\kappa\sqrt{\frac{m}{2\omega}} .
\]

**Emission rate.** An electron of momentum \(k\) and energy \(E=k^2/2m\) emits a phonon \(\mathbf q\) at angle cosine \(c\) to \(\mathbf k\). Energy conservation reads

\[
\frac{q^2}{2m}-\frac{kqc}{m}+\omega=0
\quad\Rightarrow\quad qc=\frac{q^2+2m\omega}{2k}.
\]

The condition \(c\le1\) restricts \(q\) to the interval between \(k-k'\) and \(k+k'\), where \(k'=\sqrt{k^2-2m\omega}\). Integrating the delta function over \(c\) gives \(m/(kq)\). The golden rule becomes

\[
W=\frac{V}{4\pi^2}\int q^2dq\;2\pi\,\frac{2\pi\omega}{\kappa Vq^2}\,\frac{m}{kq}
=\frac{m\omega}{\kappa k}\int_{k-k'}^{k+k'}\frac{dq}{q}.
\]

With \(x=E/\omega\), the prefactor is \(\alpha\omega/\sqrt x\). The integral is \(\ln[(k+k')/(k-k')]=2\ln(\sqrt x+\sqrt{x-1})=2\,\mathrm{arcosh}\sqrt x\). Each emission removes \(\omega\), so the energy loss rate is

\[
B=\frac{2\alpha\omega^2}{\sqrt x}\,\mathrm{arcosh}\sqrt x\qquad(x>1).
\]

**Limits.** At threshold \(B\) vanishes. For \(x\gg1\), \(\mathrm{arcosh}\sqrt x\to\ln(2\sqrt x)\), hence

\[
B\to\alpha\omega^2\,\frac{\ln 4x}{\sqrt x},
\]

which falls with energy. The factor \(1/\sqrt x\) is an inverse velocity. The range of allowed \(q\) does widen, but the coupling \(1/q^2\) gives the widening a merely logarithmic weight. If \(|M_q|^2\) did not depend on \(q\), the integral would be \(\int q\,dq=2kk'\). The rate would then be proportional to \(k'\) and would grow. The decline thus comes from the long-range polar coupling.

**Momentum.** The fraction of forward momentum lost per emission is \(qc/k=(q^2+2m\omega)/(2k^2)\). Weighting it with \(dq/q\) gives

\[
\frac{2kk'}{2k^2}+\frac{m\omega}{k^2}\,2\,\mathrm{arcosh}\sqrt x
=\sqrt{1-\frac1x}+\frac{\mathrm{arcosh}\sqrt x}{x},
\]

since \(m\omega/k^2=1/(2x)\). Multiplied by \(\alpha\omega/\sqrt x\), this is the momentum relaxation rate. It too falls as \(1/\sqrt x\) at high energy.

## 3. Generalization: warm lattice

Let \(N=1/(e^{\omega/T_0}-1)\). Emission acquires the factor \(N+1\), and absorption appears with factor \(N\). In absorption the final momentum is \(k''=\sqrt{k^2+2m\omega}\), and \(q\) runs from \(k''-k\) to \(k''+k\). The logarithm becomes \(2\,\mathrm{arsinh}\sqrt x\). Energy conservation gives \(qc=(2m\omega-q^2)/(2k)\), so the fractional momentum loss is \(-qc/k=(q^2-2m\omega)/(2k^2)\). The loss \(B\) and relaxation rate \(r\) are then

\[
B=\frac{2\alpha\omega^2}{\sqrt x}\left[(N+1)\,\mathrm{arcosh}\sqrt x-N\,\mathrm{arsinh}\sqrt x\right],
\]

\[
\begin{aligned}
r=\frac{\alpha\omega}{\sqrt x}\Big\{&(N+1)\Big[\sqrt{1-\tfrac1x}+\tfrac{\mathrm{arcosh}\sqrt x}{x}\Big]\\
&+N\Big[\sqrt{1+\tfrac1x}-\tfrac{\mathrm{arsinh}\sqrt x}{x}\Big]\Big\},
\end{aligned}
\]

with the emission terms present for \(x>1\).

At high energy the two inverse functions coincide to leading order and \((N+1)-N=1\). The loss \(B\) returns to its cold-lattice limit, while \(r\to(2N+1)\alpha\omega/\sqrt x\). Lattice heat increases the scattering of fast electrons but not, to this order, their net energy loss. Numerical integration of the golden rule over final directions agrees with both formulas at energies below and above threshold.

## 4. Generalization: an electron gas at temperature \(T\)

**Energy loss.** For fixed \(\mathbf q\), energy conservation involves the momentum component along \(\mathbf q\). Emission requires the value \(K_+\), absorption the value \(K_-\), where

\[
K_\pm=\frac{m\omega}{q}\pm\frac q2,\qquad
K_\pm^2=\frac{m^2\omega^2}{q^2}+\frac{q^2}{4}\pm m\omega .
\]

With the drift neglected in the energy loss, this component has the distribution \((2\pi mT)^{-1/2}e^{-K^2/2mT}\), and the delta function contributes \(m/q\). Write \(z=\omega/T\) and

\[
\mathcal E(q)=\exp\!\left(-\frac{q^2}{8mT}-\frac{m\omega^2}{2Tq^2}\right).
\]

The Gaussian weights are then \(\mathcal E e^{-z/2}\) for emission and \(\mathcal E e^{z/2}\) for absorption. Define

\[
D=(N+1)e^{-z/2}-Ne^{z/2},\qquad S=(N+1)e^{-z/2}+Ne^{z/2}.
\]

Summing net emission over \(\mathbf q\), with \(\sum_{\mathbf q}\to (V/2\pi^2)\int q^2dq\), gives

\[
P=\omega A D\int_0^\infty\frac{dq}{q}\,\mathcal E(q),\qquad
A=\frac{2m\omega}{\kappa\sqrt{2\pi mT}}=2\alpha\omega\sqrt{\frac z\pi}.
\]

Set \(a=1/(8mT)\), \(b=m\omega^2/(2T)\) and \(q^2=\sqrt{b/a}\,e^t\). The exponent becomes \(-2\sqrt{ab}\cosh t=-(z/2)\cosh t\), and \(dq/q=dt/2\). The integral is therefore the modified Bessel function \(K_0(z/2)=\int_0^\infty e^{-(z/2)\cosh t}dt\). With all Bessel arguments equal to \(z/2\),

\[
P=2\alpha\omega^2\sqrt{\frac z\pi}\,K_0D. \tag{2}
\]

*Equilibrium limit.* Since \(N+1=Ne^{\omega/T_0}\),

\[
D=Ne^{z/2}\left(e^{\omega/T_0-\omega/T}-1\right).
\]

Thus \(P=0\) at \(T=T_0\) and \(P>0\) for hotter electrons, as detailed balance demands.

**Friction.** A drift \(u\) replaces \(K_\pm\) by \(K_\pm-muc\) in the Gaussian, \(c\) now being the cosine between \(\mathbf q\) and the drift. To first order in \(u\), the weight is multiplied by \(1+K_\pm uc/T\). Each net emission carries away momentum \(qc\) along the drift. The zeroth-order term averages to zero over angles, and \(c^2\) averages to \(1/3\):

\[
m\nu u=\frac{Au}{3T}\int_0^\infty\frac{dq}{q}\,\mathcal E
\left[(N+1)e^{-z/2}qK_+-Ne^{z/2}qK_-\right].
\]

Because \(qK_\pm=m\omega\pm q^2/2\), the bracket equals \(m\omega D+q^2S/2\). The substitution used above also gives

\[
\int_0^\infty q\,dq\,\mathcal E=\sqrt{b/a}\;K_1=2m\omega K_1 .
\]

The two terms add to \(m\omega(DK_0+SK_1)\). Dividing by \(mu\),

\[
\nu=\frac{2\alpha\omega z}{3}\sqrt{\frac z\pi}\,(DK_0+SK_1). \tag{3}
\]

*Hot limit.* For \(z\to0\), \(K_0\to\ln(4/z)-\gamma\), with \(\gamma\) Euler's constant, while \(K_1\to2/z\), \(D\to1\) and \(S\to2N+1\). Hence

\[
P\to2\alpha\omega^2\sqrt{\frac z\pi}\left[\ln\frac4z-\gamma\right],\qquad
\nu\to\frac43\alpha\omega(2N+1)\sqrt{\frac z\pi}.
\]

Both fall essentially as \(T^{-1/2}\), the energy loss with an extra logarithm. The single-electron decline survives the average. Averages of the section 3 rates over a slowly drifting Maxwellian agree numerically with (2) and (3).

## 5. The field that can be sustained

Equations (1)–(3) give

\[
F^2(T)=\alpha^2m\omega^3\,\frac{4z^2}{3\pi}\,K_0D\,(DK_0+SK_1). \tag{4}
\]

**Weak field.** Near \(T_0\), \(D\approx\sqrt{N(N+1)}\,\omega(T-T_0)/T_0^2\), so \(F^2\) is linear in \(T-T_0\). The coefficient given by (4) is not reliable here, because (2) omits a term of order \(u^2\) in \(P\), the same order as the heating \(Fu=m\nu u^2\). To second order in \(u\) the Gaussian weight gains \(u^2c^2(K_\pm^2-mT)/2T^2\). At \(T=T_0\) emission and absorption both carry the weight \(S/2\), and \(K_+^2-K_-^2=2m\omega\), so the extra loss is \(Am\omega^2u^2SK_0/(6T_0^2)\), against \(Fu=Am\omega u^2SK_1/(3T_0)\). The shift \(T-T_0\) stays proportional to \(F^2\), but it is that of (4) times \(1-(z_0/2)K_0/K_1\), with \(z_0=\omega/T_0\) and Bessel arguments \(z_0/2\). This factor is 0.50 for the parameters of section 6. It turns negative for \(T_0<0.375\,\omega\), where a weak field cools the drifting Maxwellian slightly below the lattice temperature.

**Hot electrons.** Multiplying the two hot limits,

\[
F^2\to\frac{8}{3\pi}\alpha^2m\omega^3(2N+1)\,z\left[\ln\frac4z-\gamma\right]\to0 .
\]

The function \(F(T)\) is continuous, vanishes at \(T_0\) and at infinite temperature, and is positive between. It therefore has a maximum \(F_c\). For a larger field, no temperature satisfies both balances.

**Runaway.** Let the drift follow \(T\) quickly and neglect its kinetic energy. The thermal energy \(3T/2\) changes by heating \(Fu=F^2/(m\nu)\) minus \(P\). Writing \(P=F^2(T)/(m\nu)\), where \(F(T)\) is the curve (4),

\[
\frac32\frac{dT}{dt}=\frac{F^2-F^2(T)}{m\nu(T)}. \tag{5}
\]

Where the curve rises, a small excess of \(T\) makes the right side negative and the state is stable. Where it falls, the excess grows. For \(F>F_c\) the right side is positive at every \(T\), and the temperature increases without bound in this model. At late times \(P\to0\) and \(1/\nu\propto\sqrt T\), so \(dT/dt\propto\sqrt T\) and \(T\propto t^2\). In this limit \(mu^2/T=F^2/(m\nu^2T)\) tends to a constant, so the neglected drift energy remains a fixed fraction of the thermal energy. Equation (5) therefore gives the power of \(t\), but not a reliable prefactor.

**What the falling loss does.** At a smooth maximum of (4),

\[
\frac{d\ln\nu}{dT}+\frac{d\ln P}{dT}=0 .
\]

The limit is set by the product of momentum loss and energy loss. If \(\nu\) is falling there, \(P\) must still be rising. The field limit then comes before the mean energy loss turns over, because falling friction raises the drift and hence the heating. A decline of \(P\) would suffice by itself: with \(\nu\) held constant, \(F^2\propto P\) would peak where \(P\) peaks.

**Contrast.** Take an optical coupling independent of \(q\). Each \(q\) integral gains a factor \(q^2\). The energy loss becomes \(P\propto T^{-1/2}D\int q\,dq\,\mathcal E\propto T^{1/2}\) for hot electrons. In the friction the leading integral is \(\int q^3dq\,\mathcal E\to1/(2a^2)=32m^2T^2\), with prefactor \(T^{-3/2}\), so \(\nu\propto T^{1/2}\). Then \(F\propto\sqrt T\), and phonon loss can balance any field at some temperature. Within this parabolic model, the \(1/q^2\) coupling makes the difference.

## 6. Numbers for round parameters

Take \(m=0.2\), \(\omega=40\) meV \(=0.001470\) hartree, \(\varepsilon_\infty=6\), \(\varepsilon_s=9\) and \(T_0=300\) K. Then \(1/\kappa=1/6-1/9=0.0556\), and

\[
\alpha=0.0556\sqrt{\frac{0.2}{2\times0.001470}}=0.458,\qquad N=0.270 .
\]

The field scale is \(\alpha\sqrt{m\omega^3}=1.155\times10^{-5}\) a.u. For a single electron, \(B\) peaks at \(E=3.75\,\omega\) with \(1.28\,\alpha\omega^2\), and has dropped to \(0.60\,\alpha\omega^2\) at \(E=100\,\omega\).

For the electron gas, with \(P\) in \(\alpha\omega^2\), \(\nu\) in \(\alpha\omega\) and \(F\) in the field scale:

| \(T/\omega\) | \(P\) | \(\nu\) | \(F\) |
|---:|---:|---:|---:|
| 1.00 | 0.339 | 0.871 | 0.543 |
| 2.00 | 0.790 | 0.798 | 0.794 |
| 2.68 | 0.914 | 0.722 | 0.812 |
| 5.00 | 1.042 | 0.550 | 0.757 |
| 20.0 | 0.924 | 0.270 | 0.499 |

The maximum lies at \(T=2.68\,\omega\), about 1250 K:

\[
F_c=\sqrt{0.722\times0.914}\times1.155\times10^{-5}
=9.38\times10^{-6}\ \text{a.u.}\approx4.8\ \text{MV/m}.
\]

A numerical scan up to \(T=10^4\omega\) finds no second maximum. The mean energy loss peaks much later, at \(T=6.4\,\omega\), whereas \(\nu\) starts to fall at \(1.13\,\omega\). The order found in section 5 is therefore realized. Freezing \(\nu\) at its equilibrium value \(0.769\,\alpha\omega\) leaves the limit \(\sqrt{0.769\times1.051}=0.899\) in field units, 11% above \(0.812\). A falling energy loss alone would still impose a limit, at a somewhat higher field.

From \(T=10\,\omega\) to \(100\,\omega\), the balancing field falls by a factor 0.42 for polar coupling. For \(q\)-independent coupling it rises by a factor 3.3, close to the expected \(\sqrt{10}\).

**Small drift.** Equations (2) and (3) give \(mu^2/T=P/(\nu T)\). At the maximum this is \(0.914/(0.722\times2.68)=0.47\), not very small. Solving both balances numerically for a Maxwellian drifting at finite speed, over \(T/\omega\) from 1 to 12, moves the limit to \(0.824\) field units, or 4.9 MV/m. That is 1.4% above the small-drift value. The critical temperature moves more, to \(2.27\,\omega\). The field is thus the more robust of the two results.

**Below and above the limit.** At \(0.95F_c\) the steady states of the small-drift equation (5) are \(T=1.75\,\omega\), stable, and \(4.51\,\omega\), unstable. Time integration of (5) from \(T_0\) reaches the lower one. With finite drift, the stable temperature at the same field is lower, about \(1.41\,\omega\). Electrons prepared 5% hotter than the upper one run away although the field is below \(F_c\). At \(1.05F_c\), electrons starting at \(T_0\) reach \(20\,\omega=0.8\) eV in about 2.4 ps. This time is too short: (5) neglects the drift energy, and the finite-drift correction brings the field closer to threshold. Following drift and temperature together at finite speed, starting from rest, gives about 3.5 ps.

## 7. Where the result fails

The golden rule assumes weak coupling, and \(\alpha=0.46\) leaves room for higher-order corrections that are not estimated here. The electron density must be high enough for mutual collisions to maintain the Maxwellian, yet low enough to avoid degeneracy and screening of the polar coupling. For the parameters of section 6 these demands compete. Near \(F_c\), a rough estimate shows that collisions exchange energy as fast as the phonons remove it only at densities of order \(10^{18}\) electrons per cm\(^3\). Static Debye screening would lower \(F_c\) by some 15 to 20% at \(10^{18}\) cm\(^{-3}\), and by about 25% at twice that density. At \(10^{18}\) cm\(^{-3}\) and 300 K the density is nearly half the effective density of states, so the gas is only marginally nondegenerate before it heats. The plasma frequency is then also close to \(\omega\), so a static treatment of screening is itself only a rough guide. The value 4.8 MV/m thus belongs to the unscreened model and is not a prediction for a particular material. If the density is too low, the fast electrons need a kinetic equation of their own, and one temperature cannot describe their escape. Phonons driven out of equilibrium would change \(N\).

At electron energies near 1 eV, a parabolic band with one phonon branch may no longer be adequate. Other valleys, a changing band mass and nonpolar phonons can stop the heating; impact ionization can multiply the carriers. \(F_c\) is therefore the field at which polar phonons lose control of the electron temperature. Whether the material then breaks down depends on those further processes.

The numerical output below gives the remaining values.

## Computed results

```
band mass m = 0.2 electron masses
phonon energy w = 40.0 meV = 0.001470 hartree
eps_inf = 6.0, eps_static = 9.0, 1/kappa = 0.05556
lattice temperature T0 = 300.0 K, T0/w = 0.6463
coupling alpha = 0.4582, phonon occupation N = 0.2704
loss scale alpha w^2 = 9.9013e-07 a.u.
rate scale alpha w = 6.7357e-04 a.u.
field scale alpha sqrt(m w^3) = 1.1549e-05 a.u.
single electron: E/w, loss/(alpha w^2), relaxation/(alpha w)
     1.5   0.9105   1.1874
     3.0   1.2702   0.9908
    10.0   1.1415   0.5279
    30.0   0.8693   0.2927
   100.0   0.5984   0.1566
single-electron loss peak: E/w = 3.751, loss = 1.2836
Maxwellian: T/w, P/(alpha w^2), nu/(alpha w), F/(field scale)
     1.000   0.3387   0.8707   0.5431
     1.500   0.6268   0.8533   0.7313
     2.000   0.7899   0.7976   0.7937
     2.683   0.9137   0.7220   0.8122
     5.000   1.0419   0.5496   0.7567
    10.000   1.0270   0.3877   0.6310
    20.000   0.9235   0.2701   0.4994
   100.000   0.6062   0.1175   0.2669
nu at T0 = 0.7693 alpha w
nu peak: T/w = 1.128, nu = 0.8753 alpha w
P peak: T/w = 6.415, P = 1.0514 alpha w^2
critical T/w = 2.6827, T = 1245 K
critical field F_c = 0.8122 field scale
F_c = 9.3800e-06 a.u. = 4.823 MV/m
m u^2/T at F_c = 0.4717
limit with nu frozen at T0 = 0.8994 field scale
finite-drift limit = 0.8239 field scale at T/w = 2.270
finite-drift limit = 4.893 MV/m
finite-drift change of F_c = 1.44 percent
at 0.95 F_c: stable T/w = 1.7546, unstable = 4.5144
at 1.05 F_c: time from T0 to T/w = 20 is 2.41 ps
F(T/w=100)/F(T/w=10), polar = 0.4230
F(T/w=100)/F(T/w=10), q-independent = 3.3095
```
